THE GEOMETRIC PART OF THE INVERSE MASS: A DIRAC MODEL OF THE PbTe L POINT

PROBLEM

The band edges at one L point of PbTe are modelled by two doublets, c (conduction) and v (valence). Each doublet has two members, labelled ↑ and ↓. The wavevector k is measured from the L point, z points along the threefold axis through it, and energy is measured from midgap. In the k-independent basis c↑, c↓, v↑, v↓ the model Hamiltonian is, in 2 × 2 blocks,

H(k) = [ Δ·1   S(k) ]
       [ S(k)   −Δ·1 ]

S(k) = ħv_t (k_x σ_x + k_y σ_y) + ħv_l k_z σ_z,   Δ = E_g/2.

Here σ_x, σ_y, σ_z are the Pauli matrices.

Data:

• Gap: E_g = 0.19 eV, the compiled low-temperature value for PbTe listed by arXiv:2302.06325. The model assigns it to the L point.
• Transverse velocity: v_t = 8 × 10⁵ m/s, an assumed model parameter.
• Longitudinal velocity: v_l = 3 × 10⁵ m/s, an assumed model parameter.
• Wavevector for part (e): k₁ = 0.2 nm⁻¹ along x.
• Free-electron mass: m₀, used as the unit of mass.

Tasks:

(a) For a nondegenerate band, split ∂_a∂_b E_n into a direct term and a term built from the quantum metric.
(b) Find the metric components g_xx and g_zz at the conduction edge.
(c) Obtain the transverse and longitudinal masses from them.
(d) Find the Berry curvature Ω_xy at the conduction edge for each member of the doublet.
(e) Find the conduction-band masses along x and y at k₁.
(f) Add the free-electron term ħ²k²/(2m₀) to all four states. Find the new longitudinal masses and decide whether the metric changes.

CONVENTIONS

∂_a means ∂/∂k_a. The inverse mass tensor is (1/m)_ab = ∂_a∂_b E_n/ħ², so a band maximum has a negative mass. The Berry connection is A_a = i⟨n|∂_a n⟩, and the curvature is Ω_xy = ∂_x A_y − ∂_y A_x. Both the metric and the curvature have the unit of length squared.

SOLUTION

(a) Where the metric enters

Take a normalised eigenstate with H|n⟩ = E_n|n⟩, nondegenerate and differentiable in k. The Hellmann–Feynman theorem gives the slope:

∂_b E_n = ⟨n|∂_b H|n⟩.

Pause and predict: when this slope is differentiated once more, how many terms appear?

There are three, because the bra, the operator and the ket each depend on k. The bra and ket terms are complex conjugates of each other, so

∂_a∂_b E_n = ⟨n|∂_a∂_b H|n⟩ + 2 Re ⟨∂_a n|∂_b H|n⟩.

Insert the complete set of eigenstates |l⟩ into the last term:

⟨∂_a n|∂_b H|n⟩ = Σ_l ⟨∂_a n|l⟩⟨l|∂_b H|n⟩.

Consider l = n first. Differentiating ⟨n|n⟩ = 1 shows that ⟨∂_a n|n⟩ is imaginary, while ⟨n|∂_b H|n⟩ is the real slope. Their product is imaginary and drops out of the real part.

For l ≠ n, differentiate H|n⟩ = E_n|n⟩ and project on ⟨l|:

⟨l|∂_b H|n⟩ + E_l⟨l|∂_b n⟩ = E_n⟨l|∂_b n⟩,

⟨l|∂_b H|n⟩ = (E_n − E_l)⟨l|∂_b n⟩.

Pause and predict: will the energy difference end up in the numerator or in the denominator?

It stands in the numerator when the result is written with derivatives of states. Define the band-resolved metric

g_ab^(nl) = Re[⟨∂_a n|l⟩⟨l|∂_b n⟩].

Then

∂_a∂_b E_n = ⟨n|∂_a∂_b H|n⟩ + 2 Σ_{l≠n} (E_n − E_l) g_ab^(nl).   (1)

The second term is the geometric part of the inverse mass, multiplied by ħ². The projection result also gives a form that needs no derivative of a state:

g_ab^(nl) = Re[⟨n|∂_a H|l⟩⟨l|∂_b H|n⟩]/(E_n − E_l)².   (2)

If there are only two bands, the sum has one term. The metric of the band is then g_ab = g_ab^(nl), and the geometric part is 2(E_n − E_l) g_ab.

(b) The metric at the conduction edge

Equation (1) was derived for a nondegenerate band, but the model has doublets. Squaring the Hamiltonian gives

H² = [Δ² + (ħv_t)²(k_x² + k_y²) + (ħv_l)² k_z²]·1.

Since H also has zero trace, its levels are +E and −E, each occurring twice, with

E = √[Δ² + (ħv_t)²(k_x² + k_y²) + (ħv_l)² k_z²].

Pause and predict: can the four states be sorted into pairs so that each pair contains one upper and one lower level?

On the plane k_z = 0 they can. The matrix S then connects ↑ with ↓, so the pair (c↑, v↓) is decoupled from the pair (c↓, v↑). Call them blocks A and B:

H_A = [ Δ                  ħv_t(k_x − i k_y) ]
      [ ħv_t(k_x + i k_y)   −Δ               ]

H_B is the same matrix with k_y replaced by −k_y. Each block has two levels separated by 2E, which is nonzero, so equation (1) applies inside each block.

At k = 0 the upper state of block A is c↑ and the lower one is v↓. The matrix elements are

⟨v↓|∂_x H|c↑⟩ = ħv_t,   ⟨v↓|∂_y H|c↑⟩ = iħv_t.

The energy separation is E_g. Equation (2) gives

g_xx = g_yy = (ħv_t/E_g)²,   g_xy = 0.

The cross component vanishes because the product of the two matrix elements is imaginary.

For the z direction, use the line k_x = k_y = 0. There S is diagonal, and the decoupled pairs are (c↑, v↑) and (c↓, v↓). The coupling has magnitude ħv_l|k_z| in both pairs, so

g_zz = (ħv_l/E_g)².

Now insert the data, starting with the products of ħ and velocity:

ħv_t = 0.527 eV nm,   ħv_l = 0.197 eV nm.

Division by E_g in eV leaves lengths:

ħv_t/E_g = 2.77 nm,   ħv_l/E_g = 1.04 nm.

Their squares are the metric components:

g_xx = 7.68 nm²,   g_zz = 1.08 nm².

(c) From the metric to the masses

Pause and predict: what does the direct term in equation (1) contribute in this model?

It contributes nothing. H is linear in k, so ∂_a∂_b H = 0, and the whole inverse mass is geometric. At the conduction edge E_n − E_l = +E_g, hence

ħ²/m_t = 2E_g g_xx,   ħ²/m_l = 2E_g g_zz.

Solving for the metric gives the edge relation

g_xx = ħ²/(2m_t E_g),   (3)

and the same relation links g_zz with m_l. With the metric from part (b), the masses become

m_t = E_g/(2v_t²),   m_l = E_g/(2v_l²).

The unit of energy divided by velocity squared is J s²/m² = kg, as a mass requires. In units of the free-electron mass,

m_t = 0.0261 m₀,   m_l = 0.186 m₀.

These masses belong to the model, since they rest on the assumed velocities.

The dispersion provides a check. For small k_x, with k_y = k_z = 0,

E = √[Δ² + (ħv_t k_x)²] ≈ Δ + (ħv_t k_x)²/(2Δ).

Its second derivative is (ħv_t)²/Δ = 2(ħv_t)²/E_g, which equals 2E_g g_xx.

Pause and predict: what changes at the valence edge?

The metric stays the same, because equation (2) contains the squared energy difference and the same pair of states. The factor E_n − E_l becomes −E_g. The valence masses are therefore −m_t and −m_l.

(d) The Berry curvature of each member

The definition of the curvature gives

Ω_xy = i(⟨∂_x n|∂_y n⟩ − ⟨∂_y n|∂_x n⟩) = −2 Im⟨∂_x n|∂_y n⟩.

Insert the two states of the block between the derivatives. The term with l = n is a product of two imaginary numbers, hence real, and it drops out. What remains is

Ω_xy = −2 Im[⟨∂_x n|l⟩⟨l|∂_y n⟩].

The metric uses the real part of this kind of product, and the curvature uses the imaginary part. For the upper state of block A at k = 0,

⟨l|∂_x n⟩ = ħv_t/E_g,   ⟨l|∂_y n⟩ = iħv_t/E_g.

Therefore

Ω_xy(A) = −2(ħv_t/E_g)².

Pause and predict: what is the curvature in block B?

Block B follows from block A by reversing k_y. One derivative changes sign, and so does the curvature:

Ω_xy(B) = +2(ħv_t/E_g)².

The magnitude is the same for both members:

|Ω_xy| = 2g_xx = ħ²/(m_t E_g) = 15.4 nm².   (4)

The sum over the conduction doublet is zero. The metric component g_xx is the same in both blocks, so the two masses agree although the two curvatures are opposite.

(e) Away from the edge

Set k = (k₁, 0, 0) and stay in block A. Its Hamiltonian is now real:

H_A = Δσ_z + ħv_t k₁ σ_x.

Define an angle θ by tan θ = ħv_t k₁/Δ. The upper and lower states are

|n⟩ = (cos(θ/2), sin(θ/2)),   |l⟩ = (−sin(θ/2), cos(θ/2)).

Pause and predict: if k₁ changes a little, in which direction does |n⟩ move?

It moves toward |l⟩, since ∂_x|n⟩ = (1/2)(∂_xθ)|l⟩. With E₁ = √[Δ² + (ħv_t k₁)²], differentiating the arctangent gives ∂_xθ = ħv_t Δ/E₁². Thus

g_xx(k₁) = (ħv_t)² Δ²/(4E₁⁴).

For the y direction, ⟨l|σ_y|n⟩ = i. The energy separation is 2E₁, so equation (2) gives

g_yy(k₁) = (ħv_t)²/(4E₁²).

Multiply each component by 2(E_n − E_l) = 4E₁:

∂_x² E = (ħv_t)² Δ²/E₁³,   ∂_y² E = (ħv_t)²/E₁.

Since m_t = Δ/v_t², the masses are

m_xx = m_t (E₁/Δ)³,   m_yy = m_t (E₁/Δ).

The numbers follow in order:

Δ = 95.0 meV
ħv_t k₁ = 105 meV
E₁ = 142 meV
E₁/Δ = 1.49
g_xx(k₁) = 1.55 nm²
g_yy(k₁) = 3.45 nm²
m_xx = 0.0869 m₀
m_yy = 0.0390 m₀

Look at the two competing factors along x. Relative to the edge, the energy separation grows by E₁/Δ, while the metric falls by (Δ/E₁)⁴. Their product falls by (Δ/E₁)³, so the mass rises by the inverse of that factor.

(f) Adding a direct term

Now add ħ²k²/(2m₀) times the unit matrix to H.

Pause and predict: which of the three quantities changes at k = 0: the gap, the metric or the mass?

The mass changes. A multiple of the unit matrix shifts all four levels equally at each k and leaves their eigenstates unchanged. The gap, the metric and the curvature therefore keep their values. The direct term in equation (1) is no longer zero:

⟨n|∂_z² H|n⟩ = ħ²/m₀.

With m_l still denoting the purely geometric mass E_g/(2v_l²), the longitudinal edge masses obey

1/m_c = 1/m₀ + 1/m_l,   1/m_v = 1/m₀ − 1/m_l.

The direct term has the same sign in both bands, and the geometric term has opposite signs. The results are

m_c = 0.157 m₀,   m_v = −0.228 m₀.

The two magnitudes now differ. Equation (3) must still be used with the geometric mass. If m_c were inserted in its place, the inferred g_zz would be too large by the factor

m_l/m_c = 1 + m_l/m₀ = 1.19.

Half the difference of the two inverse masses removes the direct term:

(1/2)(1/m_c − 1/m_v) = 1/m_l.

In this extended model, the two edge masses and the gap thus determine the metric:

g_zz = (ħ²/(4E_g))(1/m_c − 1/m_v).

TWO CHECKS FROM THE STATES THEMSELVES

The first check uses the overlap of the upper state of block A at k = 0 with the one at (k, 0, 0). From part (e), with θ taken at k, the squared overlap is cos²(θ/2). The loss of overlap is

1 − cos²(θ/2) = (1 − Δ/E)/2.

Pause and predict: what should this loss become when it is divided by k² and k goes to zero?

It becomes (ħv_t)²/(4Δ²) = (ħv_t/E_g)², which is g_xx. The metric measures how quickly the state at the edge loses overlap with its neighbours.

The second check carries the same state around a circle of radius k in the plane k_z = 0. With φ the polar angle of k, the state is

|n⟩ = (cos(θ/2), e^{iφ} sin(θ/2)).

The connection along φ is i⟨n|∂_φ n⟩ = −sin²(θ/2). Integration over one counterclockwise turn gives the Berry phase

γ = −2π sin²(θ/2) = −π(1 − Δ/E).

Divide by the enclosed area πk² and let k go to zero. The result is −(ħv_t)²/(2Δ²) = −2(ħv_t/E_g)², the curvature found for block A, including its sign.

RESULTS

Linear Dirac model, conduction edge:
g_xx = 7.68 nm²,   g_zz = 1.08 nm²
m_t = 0.0261 m₀,   m_l = 0.186 m₀
Ω_xy = −15.4 nm² in block A and +15.4 nm² in block B

Linear Dirac model, conduction band at k₁ along x:
m_xx = 0.0869 m₀,   m_yy = 0.0390 m₀

Model with the free-electron term, longitudinal edge masses:
m_c = 0.157 m₀,   m_v = −0.228 m₀